# Off-Axis Beam from a Long Tube with Linearly Falling Wall Impingement: test program

```python
"""
Result under test: a tube of radius a and length L whose wall impingement is
nu0*z/L (z = depth inward from the exit) emits, beyond tan(theta) = 2a/L,
    I(theta) = 8 a^3 nu0/(3 pi L) * cos(theta)^2/sin(theta)   [atoms/(s sr)].
The wall re-emits diffusely, without loss; gas collisions are absent.
Scaled units in the functions: a = 1, nu0 = 1, ratio = L/a, so that the
axial intensity is 1. The program also solves the true wall balance of a
tube, to measure how far the linear-to-zero premise is from reality.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad


def law(theta, ratio):
    return 8/(3*np.pi*ratio)*np.cos(theta)**2/np.sin(theta)


def disk_to_disk(x):
    """View factor between equal coaxial disks a distance x apart."""
    return 2/(x*x + 2 + x*np.sqrt(x*x + 4))


def wall_to_disk(x):
    """View factor from a wall element to a cross-section at distance x."""
    return disk_to_disk(x)/np.sqrt(x*x + 4)


def visible_wall_sum(theta, ratio, profile, n=1600):
    """Sum diffuse emission of wall elements whose ray leaves by the exit."""
    depth = min(ratio, 2.2/np.tan(theta))   # no chord is longer than 2
    z = (np.arange(n) + 0.5)*depth/n
    phi = (np.arange(n) + 0.5)*2*np.pi/n
    cos_emit = np.maximum(0, -np.sin(theta)*np.cos(phi))[:, None]
    x_exit = np.cos(phi)[:, None] + z[None, :]*np.tan(theta)
    leaves = x_exit**2 + np.sin(phi)[:, None]**2 <= 1
    total = np.sum(leaves*cos_emit*profile(z)[None, :])
    return total*(depth/n)*(2*np.pi/n)/np.pi


def direct_sum(theta, ratio, n=1600):
    """Source-disk light through the exit, by counting points of the exit."""
    g = -1 + (np.arange(n) + 0.5)*2/n
    x, y = np.meshgrid(g, g)
    seen = (x*x + y*y <= 1) & ((x - ratio*np.tan(theta))**2 + y*y <= 1)
    return np.cos(theta)*seen.sum()*(2/n)**2/np.pi


def solve_wall(ratio, n, capture=0.0):
    """Impingement from the wall balance, at cell midpoints from the exit."""
    h = ratio/n
    z = (np.arange(n) + 0.5)*h
    d = np.abs(z[:, None] - z[None, :])
    kernel = wall_to_disk(np.abs(d - h/2)) - wall_to_disk(d + h/2)
    np.fill_diagonal(kernel, 2*(wall_to_disk(0.0) - wall_to_disk(h/2)))
    matrix = np.eye(n) - (1 - capture)*kernel
    return z, np.linalg.solve(matrix, wall_to_disk(ratio - z))


def beam(theta, z, w, n=2000):
    """Intensity beyond cut-off for a tabulated impingement profile."""
    t = (np.arange(n) + 0.5)*np.pi/(2*n)
    hit_depth = 2*np.sin(t)/np.tan(theta)
    weight = 4*np.cos(t)**2*np.pi/(2*n)
    return np.cos(theta)/np.pi*np.sum(weight*np.interp(hit_depth, z, w))


def linear_flows(ratio):
    """Wall part of flow at exit and at mid-tube for the profile z/L."""
    def moment(top):
        f = lambda x: x*wall_to_disk(x)
        return quad(f, 0, 5)[0] + quad(f, 5, top, limit=200)[0]
    return 2*moment(ratio)/ratio, 4*moment(ratio/2)/ratio


def trajectories(ratio, count, seed=7):
    """Follow molecules from the source; return exit angles."""
    rng = np.random.default_rng(seed)
    r, f = np.sqrt(rng.random(count)), 2*np.pi*rng.random(count)
    x, y, s = r*np.cos(f), r*np.sin(f), np.zeros(count)
    c2, f = rng.random(count), 2*np.pi*rng.random(count)
    ux, uy = np.sqrt(1 - c2)*np.cos(f), np.sqrt(1 - c2)*np.sin(f)
    uz = np.sqrt(c2)
    found = []
    while x.size:
        A = ux*ux + uy*uy + 1e-300
        b = x*ux + y*uy
        gap = np.maximum(0, 1 - x*x - y*y)
        t = (-b + np.sqrt(b*b + A*gap))/A
        s = s + t*uz
        found.append(np.arccos(np.clip(uz[s > ratio], -1, 1)))
        keep = (s >= 0) & (s <= ratio)
        x, y, s = (x + t*ux)[keep], (y + t*uy)[keep], s[keep]
        norm = np.hypot(x, y)
        x, y = x/norm, y/norm
        c2, f = rng.random(x.size), 2*np.pi*rng.random(x.size)
        cn, sn = np.sqrt(c2), np.sqrt(1 - c2)
        ux = -cn*x - sn*np.sin(f)*y
        uy = -cn*y + sn*np.sin(f)*x
        uz = sn*np.cos(f)
    return np.concatenate(found)


# Example inputs: rough values for a gallium cell with a hot nozzle; the
# pressure is below that of liquid gallium in equilibrium at this temperature
radius, length = 1e-3, 20e-3                 # m
temperature, pressure_torr = 1250.0, 1e-3    # K, Torr
mass_u, diameter = 69.723, 0.5e-9            # u, m
capture = 0.001
ratio = length/radius
cutoff = np.arctan(2/ratio)
linear = lambda z: z/ratio

# The law, and the role of linearity, against the sum over wall elements
worst_law = 0.0
for deg in (8, 20, 45, 75):
    th = np.radians(deg)
    error = abs(visible_wall_sum(th, ratio, linear)/law(th, ratio) - 1)
    worst_law = max(worst_law, error)
assert worst_law < 3e-3      # error of a grid cut by a curved boundary
for power in (0, 1, 2):
    t1, t2 = np.radians(20), np.radians(45)
    prof = lambda z: (z/ratio)**power
    got = visible_wall_sum(t1, ratio, prof)/visible_wall_sum(t2, ratio, prof)
    want = np.cos(t1)/np.tan(t1)**power/(np.cos(t2)/np.tan(t2)**power)
    assert abs(got/want - 1) < 5e-3

# Cut-off angle and the intensity inside it
assert direct_sum(np.arctan(2.02/ratio), ratio) == 0
assert direct_sum(np.arctan(1.90/ratio), ratio) > 0
p = 0.5
q = np.sqrt(1 - p*p)
th_in = np.arctan(2*p/ratio)
wall_in = law(th_in, ratio)*(1 - q**3)
direct_in = np.cos(th_in)*2/np.pi*(np.arccos(p) - p*q)
assert abs(visible_wall_sum(th_in, ratio, linear)/wall_in - 1) < 5e-3
assert abs(direct_sum(th_in, ratio)/direct_in - 1) < 5e-3

# View factors from their definition
x0 = 1.5
view = dblquad(lambda r, f: r*(1 - r*np.cos(f))*x0/np.pi
               / (r*r + 1 - 2*r*np.cos(f) + x0*x0)**2,
               0, 2*np.pi, 0, 1)[0]
assert abs(view - wall_to_disk(x0)) < 1e-7
assert abs(1 - 2*quad(wall_to_disk, 0, x0)[0] - disk_to_disk(x0)) < 1e-9

# Flow of the linear-to-zero profile: exit against interior
long_ratio = 2000.0
e_long, m_long = linear_flows(long_ratio)
e_long += disk_to_disk(long_ratio)
m_long += disk_to_disk(long_ratio/2)
assert abs(e_long/m_long - 0.5) < 5e-3
assert abs(e_long*3*long_ratio/4 - 1) < 5e-3
assert abs(m_long*3*long_ratio/8 - 1) < 5e-3
e_wall, m_wall = linear_flows(ratio)
d_full, d_half = disk_to_disk(ratio), disk_to_disk(ratio/2)
exit_flow, mid_flow = e_wall + d_full, m_wall + d_half
w_exit = (mid_flow - exit_flow)/(1 - d_full - 2*e_wall + 2*m_wall)


def repaired(theta):
    return w_exit*np.cos(theta) + (1 - 2*w_exit)*law(theta, ratio)


# Wall balance of the real tube, its mesh error, and molecular trajectories
z, w = solve_wall(ratio, 800)
zc, wc = solve_wall(ratio, 400)
transmission = np.sum(2*wall_to_disk(z)*w)*ratio/800 + d_full
th20 = np.radians(20)
mesh_shift = abs(beam(th20, zc, wc)/beam(th20, z, w) - 1)
assert mesh_shift < 2e-3
count = 300000
exits = trajectories(ratio, count)
mc_trans = exits.size/count
mc_sigma = np.sqrt(mc_trans*(1 - mc_trans)/count)
assert abs(mc_trans - transmission) < 4*mc_sigma
band = np.radians(30 + (np.arange(60) + 0.5)/2)
band_flow = sum(2*beam(t, z, w)*np.sin(t) for t in band)*np.radians(0.5)
band_mc = np.mean((exits > np.pi/6) & (exits < np.pi/3))*exits.size/count
band_sigma = np.sqrt(band_mc/count)
assert abs(band_mc - band_flow) < 4*band_sigma
band_law = sum(2*law(t, ratio)*np.sin(t) for t in band)*np.radians(0.5)

angles = (6, 10, 20, 30, 45, 60, 80)
table = []
for deg in angles:
    t = np.radians(deg)
    table.append((deg, law(t, ratio), repaired(t), beam(t, z, w)))
worst_repair = max(abs(row[2]/row[3] - 1) for row in table)
assert worst_repair < 0.15   # curved end profile is replaced by a line

# Excess over the law far beyond cut-off, long tube: estimate (pi/2)tan
zl, wl = solve_wall(200.0, 2000)
t45 = np.pi/4
excess45 = beam(t45, zl, wl)/law(t45, 200.0) - 1
assert abs(excess45/(np.pi/2) - 1) < 0.2   # estimate omits end curvature

# Example in physical units and the neglected effects
pressure = pressure_torr*sc.torr
kT = sc.k*temperature
nu0 = pressure/np.sqrt(2*np.pi*mass_u*sc.atomic_mass*kT)
axial = nu0*radius**2
free_path = kT/(np.sqrt(2)*np.pi*diameter**2*pressure)
axis_loss = length/(2*free_path)
path20 = 2*radius/np.sin(th20)
density20 = w_exit + (1 - 2*w_exit)/(ratio*np.tan(th20))
loss20 = path20*density20/free_path
zs, ws = solve_wall(ratio, 800, capture)
capture_change = (1 - capture)*beam(th20, zs, ws)/beam(th20, z, w) - 1

print(f"tube radius {radius*1e3:.1f} mm, length {length*1e3:.1f} mm")
print(f"temperature {temperature:.0f} K, pressure {pressure_torr:.1e} Torr")
print(f"atomic mass {mass_u:.3f} u, diameter {diameter*1e9:.2f} nm (rough)")
print(f"length/radius {ratio:.1f}")
print(f"cut-off angle {np.degrees(cutoff):.2f} deg")
print(f"source flux nu0 {nu0*1e-4:.3e} atoms/(cm2 s)")
print(f"axial intensity {axial:.3e} atoms/(s sr)")
print(f"law prefactor 8a/(3 pi L) {8/(3*np.pi*ratio):.5f}")
print(f"largest error, law vs wall sum {worst_law*100:.3f} %")
print(f"inside cut-off, p = {p}: angle {np.degrees(th_in):.2f} deg")
print(f"  direct part {direct_in:.4f}, wall part {wall_in:.4f} of axial")
print("intensity / axial: angle(deg), law, repaired law, wall balance")
for deg, a1, a2, a3 in table:
    print(f"  {deg:2d}  {a1:.5f}  {a2:.5f}  {a3:.5f}"
          f"  balance/law {a3/a1:.3f}")
print("intensity in atoms/(s sr): angle(deg), law, wall balance")
for deg, a1, a2, a3 in table:
    if deg in (10, 20, 45):
        print(f"  {deg:2d}  {a1*axial:.3e}  {a3*axial:.3e}")
print(f"linear profile: exit flow {exit_flow:.4f} of entering flow")
print(f"linear profile: mid-tube flow {mid_flow:.4f} of entering flow")
print(f"exit/mid flow {exit_flow/mid_flow:.3f} in this tube")
print(f"exit/mid flow {e_long/m_long:.4f} at L/a = {long_ratio:.0f}")
print(f"repaired exit impingement w_e {w_exit:.4f} of nu0")
print(f"leading estimate 4a/(3L) {4/(3*ratio):.4f} of nu0")
print(f"wall balance nearest exit {w[0]:.4f} of nu0")
print(f"largest tabulated error of repaired law {worst_repair*100:.1f} %")
print(f"coarse-mesh excess at 45 deg, L/a = 200: {excess45:.3f}")
print(f"  leading estimate pi/2 = {np.pi/2:.3f}")
print(f"transmission, wall balance {transmission:.4f}")
print(f"transmission, trajectories {mc_trans:.4f} +- {mc_sigma:.4f}")
print(f"30-60 deg flow: balance {band_flow:.4f}, law {band_law:.4f}")
print(f"  trajectories {band_mc:.4f} +- {band_sigma:.4f}")
print(f"total output {nu0*np.pi*radius**2*transmission:.3e} atoms/s")
print(f"mean free path at source {free_path*1e3:.1f} mm")
print(f"collision estimate, axial path {axis_loss*100:.1f} %")
print(f"collision estimate, longest final flight at 20 deg {loss20*100:.2f} %")
print(f"wall capture {capture}: change at 20 deg "
      f"{capture_change*100:.2f} %")
print(f"mesh shift at 20 deg, 400 to 800 cells {mesh_shift*100:.4f} %")
print("done: every assertion held")
```

It prints:

```
tube radius 1.0 mm, length 20.0 mm
temperature 1250 K, pressure 1.0e-03 Torr
atomic mass 69.723 u, diameter 0.50 nm (rough)
length/radius 20.0
cut-off angle 5.71 deg
source flux nu0 1.190e+17 atoms/(cm2 s)
axial intensity 1.190e+15 atoms/(s sr)
law prefactor 8a/(3 pi L) 0.04244
largest error, law vs wall sum 0.003 %
inside cut-off, p = 0.5: angle 2.86 deg
  direct part 0.3905, wall part 0.2971 of axial
intensity / axial: angle(deg), law, repaired law, wall balance
   6  0.40159  0.41188  0.41215  balance/law 1.026
  10  0.23704  0.26451  0.26612  balance/law 1.123
  20  0.10957  0.14832  0.14936  balance/law 1.363
  30  0.06366  0.10339  0.10318  balance/law 1.621
  45  0.03001  0.06481  0.06338  balance/law 2.112
  60  0.01225  0.03782  0.03608  balance/law 2.945
  80  0.00130  0.01050  0.00962  balance/law 7.404
intensity in atoms/(s sr): angle(deg), law, wall balance
  10  2.820e+14  3.167e+14
  20  1.304e+14  1.777e+14
  45  3.571e+13  7.542e+13
linear profile: exit flow 0.0642 of entering flow
linear profile: mid-tube flow 0.1234 of entering flow
exit/mid flow 0.520 in this tube
exit/mid flow 0.5002 at L/a = 2000
repaired exit impingement w_e 0.0538 of nu0
leading estimate 4a/(3L) 0.0667 of nu0
wall balance nearest exit 0.0487 of nu0
largest tabulated error of repaired law 9.1 %
coarse-mesh excess at 45 deg, L/a = 200: 1.467
  leading estimate pi/2 = 1.571
transmission, wall balance 0.1093
transmission, trajectories 0.1088 +- 0.0006
30-60 deg flow: balance 0.0457, law 0.0222
  trajectories 0.0459 +- 0.0004
total output 4.087e+14 atoms/s
mean free path at source 116.5 mm
collision estimate, axial path 8.6 %
collision estimate, longest final flight at 20 deg 0.88 %
wall capture 0.001: change at 20 deg -6.65 %
mesh shift at 20 deg, 400 to 800 cells 0.0044 %
done: every assertion held
```
